# Phonon transmission across a junction of light and heavy atomic chains

**The system.** Atoms on a line are labelled by an integer $n$. Those with $n\le 0$ have mass $m$, and those with $n\ge 1$ have mass $M=4m$. Each atom is tied to its two neighbours by springs of constant $k$, and the spring between atoms 0 and 1 has the same constant. Both half-chains are endless, the springs are perfectly harmonic, and the motion is along the line. A wave comes in from the light side.

Displacements are written $u_n(t)=\mathrm{Re}\,[U_n e^{-i\omega t}]$ with $\omega>0$. Numbers are given with $m=k=1$, so frequencies are in units of $\sqrt{k/m}$. The transmission $T(\omega)$ is the mean energy flux entering the heavy chain divided by the flux carried by the incident wave.

## Part (a)

**Question.** Find the dispersion relation and the highest travelling-wave frequency of each chain. Find the mean energy flux through a bond in terms of the amplitudes $U_n$, and show that it is the same through every bond.

**Answer.** Newton's equation for an atom of mass $m_n$ is $m_n\ddot u_n=k(u_{n+1}-u_n)-k(u_n-u_{n-1})$. With the time factor $e^{-i\omega t}$ it becomes

$$(m_n\omega^2-2k)U_n+k(U_{n-1}+U_{n+1})=0. \tag{1}$$

In the light chain put $U_n=e^{iqn}$, and in the heavy chain $U_n=e^{ipn}$. Since $e^{iq}+e^{-iq}=2\cos q$,

$$m\omega^2=2k(1-\cos q)=4k\sin^2\tfrac q2,\qquad M\omega^2=4k\sin^2\tfrac p2 .$$

In the chosen units these read $\sin(q/2)=\omega/2$ and $\sin(p/2)=\omega$. A real wave number needs a sine no larger than 1, so the cutoffs are $2\sqrt{k/m}=2$ for the light chain and $2\sqrt{k/M}=1$ for the heavy one. For $0<q<\pi$ the group velocity $d\omega/dq$ is positive, so $e^{iqn}$ carries energy to the right. The same holds for $p$.

The spring between $n$ and $n+1$ pushes atom $n+1$ with force $k(u_n-u_{n+1})$. The power delivered is this force times $\dot u_{n+1}$, whose complex amplitude is $-i\omega U_{n+1}$. The mean of a product of two oscillating quantities is half the real part of one amplitude times the conjugate of the other:

$$J=\tfrac12\mathrm{Re}\,[k(U_n-U_{n+1})\,i\omega U_{n+1}^*]=\tfrac12 k\omega\,\mathrm{Im}\,[U_n^*U_{n+1}]. \tag{2}$$

The term $i|U_{n+1}|^2$ is imaginary and drops out. Then $\mathrm{Re}\,[iz]=-\mathrm{Im}\,z=\mathrm{Im}\,z^*$ with $z=U_nU_{n+1}^*$ gives the last form.

To prove conservation, multiply (1) by $U_n^*$ and take the imaginary part. The first term is real, so $\mathrm{Im}[U_n^*U_{n+1}]=-\mathrm{Im}[U_n^*U_{n-1}]=\mathrm{Im}[U_{n-1}^*U_n]$. The fluxes on the two sides of atom $n$ are therefore equal, whatever its mass.

A wave $Ae^{iqn}$ carries $J=\tfrac12k\omega|A|^2\sin q$. For $U_n=e^{iqn}+re^{-iqn}$ the cross terms in $U_n^*U_{n+1}$ are complex conjugates of each other and have a real sum. What remains is $J=\tfrac12k\omega(1-|r|^2)\sin q$, the incident flux minus the reflected one.

## Part (b)

**Question.** Find the reflected amplitude and $T(\omega)$ when both chains carry travelling waves.

**Answer.** Take

$$U_n=e^{iqn}+re^{-iqn}\ (n\le0),\qquad U_n=s\,e^{ipn}\ (n\ge1).$$

Equation (1) at atom 0 contains $U_1$. The light-chain expression, continued to $n=1$, satisfies the same equation with the same $U_{-1}$ and $U_0$, so the true $U_1$ equals the continued value. Likewise, the equation at atom 1 requires $U_0$ to equal the heavy-chain expression continued to $n=0$. Thus

$$1+r=s,\qquad e^{iq}+re^{-iq}=s\,e^{ip}.$$

Inserting the first condition in the second gives $r(e^{-iq}-e^{ip})=e^{ip}-e^{iq}$, hence

$$r=\frac{e^{ip}-e^{iq}}{e^{-iq}-e^{ip}},\qquad s=1+r=\frac{-2i\sin q}{e^{-iq}-e^{ip}}. \tag{3}$$

For real $p$ and $q$, $|e^{-iq}-e^{ip}|^2=2-2\cos(p+q)=4\sin^2\frac{p+q}2$. The flux ratio is

$$T=|s|^2\frac{\sin p}{\sin q}=\frac{\sin q\,\sin p}{\sin^2\frac{p+q}{2}}. \tag{4}$$

The factor $\sin p/\sin q$ is the ratio of the fluxes that equal amplitudes carry in the heavy and light chains.

Now define $a=\cos(q/2)=\sqrt{1-\omega^2/4}$ and $b=\cos(p/2)=\sqrt{1-\omega^2}$. The double-angle formula gives $\sin q=\omega a$ and $\sin p=2\omega b$, and the addition formula gives $\sin\frac{p+q}2=\omega a+\tfrac12\omega b=\tfrac12\omega(2a+b)$. Therefore

$$T(\omega)=\frac{8ab}{(2a+b)^2},\qquad 0<\omega<1. \tag{5}$$

## Part (c)

**Question.** Obtain the same transmission from Green functions, with atoms 0 and 1 as the device and the rest of each chain as a lead. Derive the transmission formula that you use.

**Answer.** Let $g$ be the end-atom element of the inverse of the matrix in (1) for the left lead alone, whose end atom keeps the diagonal term $m\omega^2-2k$. Removing that atom leaves an identical lead. Eliminating the remainder therefore gives

$$(m\omega^2-2k-k^2g)\,g=1.$$

With $m\omega^2-2k=-2k\cos q$ and $x=kg$ this is $x^2+2x\cos q+1=0$, so $x=-e^{\pm iq}$. To choose the root, drive the end atom: the next atom into the lead responds with $-kg=e^{\pm iq}$ times the end amplitude. With slight damping the response must decay into the lead, which selects $e^{iq}$ with $\mathrm{Im}\,q>0$. The lead adds the self-energy

$$\Sigma_L=k^2g=-ke^{iq},\qquad \Gamma_L=i(\Sigma_L-\Sigma_L^*)=2k\sin q ,$$

and the heavy lead gives $\Sigma_R=-ke^{ip}$, $\Gamma_R=2k\sin p$. Since $-2k\cos q+ke^{iq}=-ke^{-iq}$, the device Green function is

$$G=\begin{pmatrix}-ke^{-iq}&k\\ k&-ke^{-ip}\end{pmatrix}^{-1}.$$

The incident wave acts as a source. Using $r=U_0-1$,

$$U_{-1}=e^{-iq}+re^{iq}=e^{iq}U_0-2i\sin q .$$

Equation (1) at atom 0 then reads $-ke^{-iq}U_0+kU_1=2ik\sin q=i\Gamma_L$. At atom 1, $U_2=e^{ip}U_1$ leaves no source. Hence $U_1=iG_{10}\Gamma_L$, and

$$T=|U_1|^2\frac{\sin p}{\sin q}=\Gamma_L^2|G_{10}|^2\frac{\Gamma_R}{\Gamma_L}=\Gamma_L\Gamma_R|G_{10}|^2 .$$

This is the Landauer–Caroli formula for one contact atom on each side. The determinant of the matrix is $k^2(e^{-i(p+q)}-1)$ and $G_{10}$ is $-k$ divided by it, so $|G_{10}|^2=1/[4k^2\sin^2\frac{p+q}2]$. Multiplication by $4k^2\sin q\sin p$ returns (4).

## Part (d)

**Question.** Find the limit of $T$ as $\omega\to0$ and its first correction. Explain the limit in terms of a long wave. Does $T$ rise or fall through the heavy band?

**Answer.** As $\omega\to0$, $a$ and $b$ both tend to 1, and (5) gives

$$T\to\frac{8}{(2+1)^2}=\frac89 .$$

This is a limit: at $\omega=0$ itself the displacement is static and there is no flux to divide by.

For a long wave, the force that one part of a chain exerts on the next is $-k\,\partial u/\partial n$. For a right-moving wave this equals $Z$ times the velocity, with $Z=kq/\omega=\sqrt{km}$. At the joint, velocity and force are continuous. With incident velocity amplitude 1 and reflected amplitude $R$, this means $Z_1(1-R)=Z_2(1+R)$, so $R=(Z_1-Z_2)/(Z_1+Z_2)$ and

$$T(0)=1-R^2=\frac{4Z_1Z_2}{(Z_1+Z_2)^2}.$$

Here $Z_1=1$ and $Z_2=2$. The wave returns with amplitude $-1/3$, one ninth of the energy is reflected, and eight ninths pass. A mass ratio of 4 is thus an impedance ratio of 2. For a mass ratio of 9 the formula gives $12/16=0.75$, and solving the equations of motion at $\omega=0.001$ gives 0.75000.

For the trend, divide numerator and denominator of (5) by $b^2$ and set $\rho=2a/b$:

$$T=\frac{4\rho}{(1+\rho)^2},\qquad \rho^2=\frac{4-\omega^2}{1-\omega^2}=1+\frac{3}{1-\omega^2},\qquad \frac{dT}{d\rho}=\frac{4(1-\rho)}{(1+\rho)^3}.$$

The mismatch $\rho$ starts at 2 and grows with $\omega$, while $dT/d\rho<0$ for $\rho>1$. So $T$ falls throughout the band. At small $\omega$, $\rho^2\approx4+3\omega^2$, so $\rho\approx2+\frac34\omega^2$. The slope at $\rho=2$ is $-4/27$, and

$$T\approx\frac89-\frac{4}{27}\cdot\frac34\,\omega^2=\frac89-\frac{\omega^2}{9}.$$

## Part (e)

**Question.** How does $T$ behave just below the heavy cutoff, and what is it above? Do the heavy atoms stand still there?

**Answer.** As $\omega\to1$ from below, $b\to0$ and $a\to\sqrt3/2$, so (5) becomes

$$T\approx\frac{8ab}{4a^2}=\frac{2b}{a}\approx\frac{4}{\sqrt3}\sqrt{1-\omega^2}.$$

The transmission reaches zero with a vertical tangent, because the group velocity in the heavy chain, $d\omega/dp=\tfrac12\cos(p/2)=b/2$, vanishes as a square root at the band edge while the amplitude $s$ stays finite. At $\omega=1$, $p=\pi$ and $\sin p=0$, so $T=0$ there too.

For $\omega>1$ the dispersion relation requires $\cos p=1-2\omega^2<-1$. Its solution is $p=\pi+i\kappa$ with $\cosh\kappa=2\omega^2-1$, or $\cosh(\kappa/2)=\omega$. The positive root $\kappa$ is taken because the motion must stay bounded in an endless chain. Then

$$e^{ip}=-e^{-\kappa}\equiv c,\qquad U_{n+1}=c\,U_n\quad(n\ge1),$$

with $c$ real. The product $U_1^*U_2=c|U_1|^2$ is real, so the flux (2) is zero:

$$T(\omega)=0\qquad\text{for } 1<\omega<2 .$$

Equation (3) still holds, since its derivation did not need real $p$. It gives $r=-(e^{iq}-c)/(e^{-iq}-c)$, a ratio of complex conjugates apart from the sign, so $|r|=1$. In Green-function terms, $\Sigma_R=-kc$ is real and $\Gamma_R=0$.

The heavy atoms do move. Neighbours swing in opposite directions with amplitudes that shrink by a factor $e^{-\kappa}$ from one atom to the next. The force between them is a quarter period out of step with their velocities, so energy lent in one part of the cycle is returned in another.

Above $\omega=2$ the light chain has no travelling wave either. The flux ratio then has no meaning, but $\Gamma_L\Gamma_R|G_{10}|^2$ is zero.

## Part (f)

**Question.** Evaluate the result at $\omega=0.6$ and $\omega=1.2$, and compare it with the motion of a wave packet.

**Answer.** At $\omega=0.6$, $q=0.609$ and $p=1.287$ rad per atom, $a=\sqrt{0.91}=0.95394$ and $b=0.8$. Hence

$$T=\frac{8(0.95394)(0.8)}{(1.90788+0.8)^2}=\frac{6.1052}{7.3326}=0.8326,$$

and $|r|^2=0.1674$ supplies the rest. Other values from (5) are:

| $\omega$ | 0.20 | 0.40 | 0.80 | 0.95 | 0.99 |
|---|---|---|---|---|---|
| $T$ | 0.884 | 0.868 | 0.743 | 0.512 | 0.278 |

Most of the fall occurs near the band edge.

At $\omega=1.2$, $\kappa=2\,\mathrm{arcosh}\,1.2=1.2447$ and $c=-0.2880$. For unit incident amplitude the first two heavy atoms have amplitudes 0.496 and 0.143, although $T=0$.

The packet test solves Newton's equations in time for 1200 light and 600 heavy atoms. A packet with envelope $e^{-y^2/2\sigma^2}$, where $y$ is the distance from its centre and $\sigma=60$ atoms, starts with its centre 500 atoms from the joint. After a time $1000\sqrt{m/k}$ the heavy chain holds a fraction 0.8324 of the energy for central frequency 0.6, and one of order $10^{-13}$ for 1.2. The second number is not a steady transmission: it is still falling at that time, as the tail of the reflected packet leaves the joint. Exact agreement with $T(0.6)$ is not expected, since a packet contains a spread of frequencies.

## Part (g)

**Question.** Which of the two main results, the low-frequency limit and the zero above the cutoff, survive if (i) the heavy chain is cut to $N$ atoms and followed by another endless light chain, or (ii) one atom of mass $(m+M)/2$ is inserted at the original joint?

**Answer.** (i) Take $1<\omega<2$. The growing solution is now allowed, so the segment has $U_n=Ac^n+Bc^{-n}$. By the continuation argument of part (b) this form holds for $0\le n\le N+1$. On the right the outgoing light wave requires $U_{N+1}=e^{iq}U_N$, which gives

$$B=Ac^{2N}\frac{e^{iq}-c}{c^{-1}-e^{iq}},\qquad U_N=Ac^N\frac{c^{-1}-c}{c^{-1}-e^{iq}}=Ac^N\frac{1-c^2}{1-ce^{iq}} .$$

On the left, $U_0=1+r$ and $U_1=e^{iq}+re^{-iq}$ combine to $U_1-e^{-iq}U_0=2i\sin q$. When $c^{2N}\ll1$ the $B$ term can be dropped here, leaving $A\approx2i\sin q/(c-e^{-iq})$. Both outer chains are light, so $T=|U_N|^2$. With $|1-ce^{iq}|=|e^{-iq}-c|$,

$$T_N\approx\frac{4\sin^2q\,(1-c^2)^2}{(1-2c\cos q+c^2)^2}\,e^{-2\kappa N}.$$

At $\omega=1.2$, $\cos q=0.28$ and $\sin q=0.96$, so the prefactor is 2.00. For $N=6$ the estimate is $6.5\times10^{-7}$, and the full Green-function calculation gives $6.526\times10^{-7}$. A single heavy atom passes 0.165. The zero therefore belongs to an endless heavy chain; a finite segment lets energy tunnel through. The limit 8/9 is lost as well: at fixed $N$ and $\omega\to0$ the segment is much shorter than the wavelength, its inertia becomes negligible, and $T\to1$.

(ii) Let the inserted atom be $n=0$, with the light chain at $n<0$. Now $U_0=1+r=s$, $U_{-1}=e^{-iq}+(s-1)e^{iq}$ and $U_1=se^{ip}$. Averaging the two dispersion relations gives $\frac{m+M}2\omega^2-2k=-k(\cos q+\cos p)$. Equation (1) at atom 0 becomes

$$s(\cos q+\cos p-e^{iq}-e^{ip})=-2i\sin q\;\Rightarrow\; s=\frac{2\sin q}{\sin q+\sin p},$$

and inside the heavy band

$$T=\frac{4\sin q\sin p}{(\sin q+\sin p)^2}.$$

As $\omega\to0$, $\sin p/\sin q\to2$ and $T\to8/9$ again: one atom is invisible to a long wave. Above the cutoff $T=0$ again, since the decaying heavy wave carries no flux whatever the joint. Between these limits the curve changes. When $\sin q=\sin p$, that is $a=2b$ or $\omega=\sqrt{0.8}=0.894$, transmission is perfect, while the direct joint passes 0.640 at that frequency.

## Part (h)

**Question.** How far can these numbers be carried over to an interface between real solids?

**Answer.** The mass ratio 4 was chosen to give simple numbers. For silicon and germanium it is roughly 2.6, for which the long-wave formula gives about 0.95. Real pairs can also differ in stiffness. With the mass ratio held at 4, a heavy chain with springs $k/4$ has $Z_2=Z_1$ and $T(0)=1$, while springs $2k$ give $Z_2/Z_1=\sqrt8$ and $T(0)\approx0.77$. In three dimensions the transmission can also depend on angle and polarization, so one number need not describe the interface. Anharmonic forces, absent here, can convert a vibration above the cutoff into lower-frequency ones that the heavy side accepts. The zero is thus a statement about elastic transmission, and this model cannot give the size of the anharmonic contribution.

## Computed values

```
Frequencies in sqrt(k/m); transmissions are pure numbers
masses m, M (units of m): 1, 4; k = 1
light cutoff: 2.000 sqrt(k/m)
heavy cutoff: 1.000 sqrt(k/m)
8/9 = 0.888889; T from motion at w=0.001: 0.888889
(8/9 - T)/w^2 at w=0.01: 0.11112; 1/9 = 0.11111
T at w=0.001 for mass ratio 9: 0.75000
w [sqrt(k/m)], T closed form, T Green function:
  0.05  0.88861  0.88861
  0.20  0.88430  0.88430
  0.40  0.86847  0.86847
  0.60  0.83261  0.83261
  0.80  0.74317  0.74317
  0.90  0.63076  0.63076
  0.95  0.51191  0.51191
  0.99  0.27778  0.27777
largest deviation, wave matching: 3.8e-15
largest deviation, Green function: 3.3e-06
T/sqrt(1-w^2) near cutoff: 2.3091; 4/sqrt(3) = 2.3094
Example w = 0.6 sqrt(k/m):
  q = 0.60939 rad, p = 1.28700 rad
  a = 0.95394, b = 0.80000, rho = 2.38485
  T = 0.83261, |r|^2 = 0.16739
  wave-packet energy fraction = 0.83243
Example w = 1.2 sqrt(k/m):
  |r| = 1.000000, |T| from flux = 1.1e-17
  |u_1| = 0.4958, |u_2| = 0.1428 (incident amplitude 1)
  u_2/u_1 = -0.2880
  kappa = 1.2447 per atom
  wave-packet energy fraction = 1.5e-13
  T with lead damping 1e-5, 1e-6: 1.33e-06, 1.33e-07
  T through 1 heavy atoms between light chains: 1.649e-01
  T through 3 heavy atoms between light chains: 1.143e-03
  T through 6 heavy atoms between light chains: 6.526e-07
  T through 7 heavy atoms between light chains: 5.414e-08
  ratio N=7 to N=6: 0.08296; exp(-2 kappa) = 0.08296
Joint atom of mass 2.5 m: T at w=0.8944 is 1.00000
Without joint atom, T at that w: 0.64000
```
